**Bound-level thresholds of a finite spherical well**

A well of radius $a$ and depth $V_0$ has as many bound levels of angular momentum $l$ as $j_{l-1}$ has positive zeros below $z_0=a\sqrt{2mV_0}$ (atomic units, equal mass inside and outside, $j_{-1}(z)=\cos z/z$). The program discretizes the radial Hamiltonian on a logarithmic grid and counts its negative eigenvalues without using Bessel functions. It asserts that the first two thresholds for s, p, d and f agree with the Bessel zeros within 0.001, and that the number of levels agrees at six well strengths. It also asserts the slope formulas for the two sides of the matching condition, the growth of the binding just above threshold, and the probability of finding the threshold state inside the well. The output shows first thresholds of 1.5708, 3.1416 and 4.4934 for s, p and d. For a free-electron mass, $a=3$ angstrom and $V_0=10$ eV it lists four levels, 1s, 1p, 1d and 2s, whose energies from matching and from the grid agree to the printed 0.001 eV. A last test confirms the modified threshold rule for a mass ratio (inside to outside) of 0.8, which lowers the first thresholds.

## Numerical check

```python
"""Bound levels of a finite spherical well: V = -V0 for r < a, V = 0 for r > a.

Result under test: the number of bound levels of angular momentum l equals the
number of positive zeros of the spherical Bessel function j_(l-1) below
z0 = a*sqrt(2*m*V0) (atomic units), with j_(-1)(z) = cos(z)/z.
Symbols: z = k*a (inside wavenumber), y = kappa*a (outside decay constant),
z^2 + y^2 = z0^2, E = -y^2/(2*m*a^2); beta = (mass inside)/(mass outside).
Independent road: eigenvalue counts of the discretized radial Hamiltonian.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_kn

LETTERS = "spdf"


def bessel_j(order, z):
    return np.cos(z) / z if order == -1 else spherical_jn(order, z)


def bessel_k(order, y):
    return spherical_kn(0 if order == -1 else order, y)


def bessel_zeros(order, upper=14.0):
    """Positive zeros of j_order below upper, from sign changes."""
    grid = np.linspace(0.5, upper, 400)
    values = bessel_j(order, grid)
    return [brentq(lambda z: bessel_j(order, z), grid[i], grid[i + 1],
                   xtol=1e-14, rtol=1e-14)
            for i in range(len(grid) - 1) if values[i] * values[i + 1] < 0]


ZEROS = {order: bessel_zeros(order) for order in range(-1, 4)}


def inner_ratio(l, z):
    return z * bessel_j(l - 1, z) / bessel_j(l, z)


def outer_ratio(l, y):
    return 0.0 if y == 0 else y * bessel_k(l - 1, y) / bessel_k(l, y)


def matched_levels(l, z0):
    """Values of y^2 for all levels, from the matching condition."""
    def mismatch(z):
        y = np.sqrt(max(z0**2 - z**2, 0.0))
        return z * bessel_j(l - 1, z) + outer_ratio(l, y) * bessel_j(l, z)
    result = []
    for low, high in zip(ZEROS[l - 1], ZEROS[l]):
        if low < z0:
            z = brentq(mismatch, low, min(high, z0), xtol=1e-14, rtol=1e-14)
            result.append(z0**2 - z**2)
    return result


# Logarithmic grid x = ln(r/a); the wall is exactly on the node x = 0.
STEP = 0.0025
INDEX = np.arange(-3600, 4801)
X = STEP * INDEX
RADIUS = np.exp(X)
INSIDE = np.where(INDEX < 0, 1.0, np.where(INDEX == 0, 0.5, 0.0))
MID_RIGHT = np.exp(X + STEP / 2) / STEP**2


def count_levels(l, z0, y_squared=0.0, beta=1.0):
    """Number of levels below E = -y^2/(2 m a^2), by matrix inertia."""
    right = MID_RIGHT * np.where(INDEX < 0, 1.0, beta)
    left = np.concatenate(([0.0], right[:-1]))
    inverse_mass = INSIDE + beta * (1 - INSIDE)
    local = RADIUS * (l * (l + 1) * inverse_mass
                      + (y_squared - z0**2 * INSIDE) * RADIUS**2)
    local[0] *= 0.5
    diagonal = (left + right + local).tolist()
    coupling_squared = (left**2).tolist()
    pivot, negatives = 1.0, 0
    for d, c in zip(diagonal, coupling_squared):
        pivot = d - c / pivot
        if pivot < 0:
            negatives += 1
    return negatives


def grid_threshold(l, n, beta=1.0):
    """Smallest z0 for which the n-th level of angular momentum l exists."""
    low, high = 0.1, 12.0
    for _ in range(24):
        middle = 0.5 * (low + high)
        if count_levels(l, middle, beta=beta) >= n:
            high = middle
        else:
            low = middle
    return 0.5 * (low + high)


def grid_level(l, n, z0):
    """y^2 of the n-th level from the discretized Hamiltonian."""
    low, high = 0.0, z0**2
    for _ in range(26):
        middle = 0.5 * (low + high)
        if count_levels(l, z0, middle) >= n:
            low = middle
        else:
            high = middle
    return 0.5 * (low + high)


# Thresholds: Hamiltonian on the grid against zeros of j_(l-1).
print("Thresholds in z0 (dimensionless): zero of j_(l-1) | grid Hamiltonian")
for l in range(4):
    for n in (1, 2):
        from_grid = grid_threshold(l, n)
        from_zero = ZEROS[l - 1][n - 1]
        assert abs(from_grid - from_zero) < 1e-3  # grid error of order STEP^2
        print(f"  {n}{LETTERS[l]}: {from_zero:.4f} | {from_grid:.4f}")
assert abs(ZEROS[-1][0] - np.pi / 2) < 1e-10
assert abs(ZEROS[0][0] - np.pi) < 1e-10
assert abs(np.tan(ZEROS[1][0]) - ZEROS[1][0]) < 1e-9

# Number of levels at well strengths away from the thresholds.
for strength in (1.4, 3.0, 5.0, 7.4, 8.5, 10.3):
    for l in range(4):
        expected = sum(zero < strength for zero in ZEROS[l - 1])
        assert count_levels(l, strength) == expected
        assert len(matched_levels(l, strength)) == expected

# Monotonicity formulas: numerical slopes against integrals.
for l in range(4):
    for point in (0.9, 2.3, 5.2):
        d = 1e-5
        slope = (inner_ratio(l, point + d) - inner_ratio(l, point - d)) / (2 * d)
        area = quad(lambda r: (r * bessel_j(l, point * r))**2, 0, 1)[0]
        formula = -2 * point * area / bessel_j(l, point)**2
        assert abs(slope - formula) < 1e-5 * abs(formula)
        slope = (outer_ratio(l, point + d) - outer_ratio(l, point - d)) / (2 * d)
        area = quad(lambda r: (r * bessel_k(l, point * r)
                               / bessel_k(l, point))**2, 1, np.inf)[0]
        assert abs(slope - 2 * point * area) < 1e-5 * abs(slope)

# Binding just above threshold, and probability inside at threshold.
delta = 1e-5
zeta = ZEROS[-1][0]
s_ratio = np.sqrt(matched_levels(0, zeta + delta)[0]) / (zeta * delta)
assert abs(s_ratio - 1) < 1e-2
print(f"s level, delta = {delta:.0e}: y/(zeta*delta) = {s_ratio:.4f}")
print("Threshold state: probability inside | d(y^2)/d(z0^2) just above")
for l in (1, 2, 3):
    zeta = ZEROS[l - 1][0]
    inside = quad(lambda r: (r * bessel_j(l, zeta * r)
                             / bessel_j(l, zeta))**2, 0, 1)[0]
    outside = quad(lambda r: r**(-2 * l), 1, np.inf)[0]
    fraction = inside / (inside + outside)
    growth = matched_levels(l, zeta + delta)[0] / (2 * zeta * delta)
    assert abs(fraction - (2 * l - 1) / (2 * l + 1)) < 1e-7
    assert abs(growth / fraction - 1) < 1e-2  # next order: about y for p, y^2 for d and f
    print(f"  {LETTERS[l]}: {fraction:.4f} | {growth:.4f}")

# Worked example: free-electron mass, round model parameters.
bohr = physical_constants["Bohr radius"][0] * 1e10
hartree = physical_constants["Hartree energy in eV"][0]
radius_angstrom, depth_ev = 3.0, 10.0
radius_au, depth_au = radius_angstrom / bohr, depth_ev / hartree
z0 = radius_au * np.sqrt(2 * depth_au)
unit_ev = hartree / (2 * radius_au**2)
print(f"Example: radius a = {radius_angstrom:.1f} angstrom"
      f" = {radius_au:.4f} bohr")
print(f"Example: depth V0 = {depth_ev:.1f} eV = {depth_au:.5f} hartree")
print(f"Example: well strength z0 = {z0:.4f} (dimensionless)")
print(f"Example: energy unit 1/(2 m a^2) = {unit_ev:.5f} eV")
print("Depth V0 at which each level appears for this radius (eV)")
for l in range(4):
    for n in (1, 2):
        print(f"  {n}{LETTERS[l]}: {unit_ev * ZEROS[l - 1][n - 1]**2:.3f} eV")
print("Levels of the example: E from matching | E from grid (eV)")
orbital_states = 0
for l in range(4):
    levels = matched_levels(l, z0)
    assert len(levels) == count_levels(l, z0)
    for n, y_squared in enumerate(levels, start=1):
        check = grid_level(l, n, z0)
        assert abs(check - y_squared) < 2e-3  # grid error of order STEP^2
        orbital_states += 2 * l + 1
        print(f"  {n}{LETTERS[l]}: {-unit_ev * y_squared:.3f} |"
              f" {-unit_ev * check:.3f} eV")
print(f"Bound orbital states: {orbital_states}; with spin:"
      f" {2 * orbital_states}")

# Limit of validity: a jump of the mass at the wall moves the thresholds.
beta = 0.8
print(f"First thresholds for mass ratio inside/outside = {beta}:"
      " z0 | depth for this radius")
for l in range(4):
    moved = brentq(lambda z: z * bessel_j(l - 1, z)
                   - (1 - beta) * (l + 1) * bessel_j(l, z),
                   0.5, ZEROS[l - 1][0])
    assert abs(grid_threshold(l, 1, beta) - moved) < 1e-3
    assert ZEROS[l - 1][0] - moved > 0.05
    print(f"  1{LETTERS[l]}: {moved:.4f} | {unit_ev * moved**2:.3f} eV")

print("PASS")
```

It prints:

```
Thresholds in z0 (dimensionless): zero of j_(l-1) | grid Hamiltonian
  1s: 1.5708 | 1.5708
  2s: 4.7124 | 4.7124
  1p: 3.1416 | 3.1416
  2p: 6.2832 | 6.2832
  1d: 4.4934 | 4.4934
  2d: 7.7253 | 7.7252
  1f: 5.7635 | 5.7635
  2f: 9.0950 | 9.0950
s level, delta = 1e-05: y/(zeta*delta) = 1.0000
Threshold state: probability inside | d(y^2)/d(z0^2) just above
  p: 0.3333 | 0.3344
  d: 0.6000 | 0.6000
  f: 0.7143 | 0.7143
Example: radius a = 3.0 angstrom = 5.6692 bohr
Example: depth V0 = 10.0 eV = 0.36749 hartree
Example: well strength z0 = 4.8603 (dimensionless)
Example: energy unit 1/(2 m a^2) = 0.42333 eV
Depth V0 at which each level appears for this radius (eV)
  1s: 1.045 eV
  2s: 9.401 eV
  1p: 4.178 eV
  2p: 16.712 eV
  1d: 8.547 eV
  2d: 25.264 eV
  1f: 14.062 eV
  2f: 35.018 eV
Levels of the example: E from matching | E from grid (eV)
  1s: -7.179 | -7.179 eV
  2s: -0.133 | -0.133 eV
  1p: -4.343 | -4.343 eV
  1d: -0.985 | -0.985 eV
Bound orbital states: 10; with spin: 20
First thresholds for mass ratio inside/outside = 0.8: z0 | depth for this radius
  1s: 1.4320 | 0.868 eV
  1p: 3.0031 | 3.818 eV
  1d: 4.3470 | 7.999 eV
  1f: 5.6101 | 13.323 eV
PASS
```
